\section*{Which ion moves outward on a rocksalt (001) surface?}

\textbf{Question.} Cut a BaO crystal along (001). The top plane is a checkerboard of cations and anions with electronic polarizabilities $\alpha_+$ and $\alpha_-$. Is there a model with a handful of coordinates that I can solve by hand and that shows which ion ends up higher? And is the height difference proportional to $\alpha_+-\alpha_-$?

\textbf{Answer.} Three coordinates are enough: one height difference and two dipoles. In this model the more polarizable ion moves outward. The height difference contains the factor $\alpha_+-\alpha_-$ at any polarizability for which the model is stable, and it is linear in the polarizabilities to leading order.

\subsection*{The model}

Let $z$ point out of the crystal and let $r_0$ be the nearest-neighbour distance. Top-plane cations (charge $+q$) sit at height $+\delta/2$ and anions ($-q$) at $-\delta/2$, so $\delta>0$ means cation outward. The mean height and the lateral positions keep their bulk values. Each top-plane sublattice carries a uniform normal dipole, $p_+$ or $p_-$. All lower ions are fixed point charges without dipoles. Nearest neighbours repel through one pair potential $\phi(r)$, and the energy is kept to second order in $\delta,p_+,p_-$. Formulas are Gaussian: $\alpha_\pm$ are volumes, and in SI quantities $q^2$ means $Z^2e^2/(4\pi\varepsilon_0)$.

\subsection*{The fields}

A checkerboard plane has Fourier components at wave vectors $(\pi/r_0)(m,n)$ with $m,n$ odd. At height $h$ above one of its charges $+q$, its normal field is
\begin{equation}
E_z(h)=\frac{2\pi q}{r_0^2}\sum_{m,n\ \mathrm{odd}}e^{-\pi s h/r_0},\qquad s=\sqrt{m^2+n^2},
\end{equation}
where $m,n$ take both signs. Below a top cation, the ion in the $l$-th lower plane has charge $(-1)^lq$. Summing over $l\ge1$ gives the field $-e_0q/r_0^2$ at an undisplaced cation and $+e_0q/r_0^2$ at an anion, with
\begin{equation}
e_0=2\pi\sum_{m,n\ \mathrm{odd}}\frac{1}{e^{\pi s}+1}=0.295.
\end{equation}
The force is inward and equal on both ions, so it does not drive $\delta$.

Rumpling changes the field in two ways. First, an ion that moves outward by $u$ sees the substrate field weaken by $\gamma qu/r_0^3$, where
\begin{equation}
\gamma=2\pi^2\sum_{m,n\ \mathrm{odd}}\frac{s}{e^{\pi s}+1}=1.32.
\end{equation}
Second, the opposite sublattice is no longer level with the ion. This brings in the sum $S$ of $(i^2+j^2)^{-3/2}$ over $i+j$ odd. The same sum over $i+j$ even, without the origin, is called $T$ and is needed for the dipoles. The Lorenz--Hardy formula gives
\begin{equation}
S+T=4\,\zeta(\tfrac32)\,\beta(\tfrac32),\qquad
\beta(\tfrac32)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{t^2\,dt}{\cosh t^2}.
\end{equation}
The even sites form a square lattice of spacing $\sqrt2$, so $T=2^{-3/2}(S+T)$. Hence $S=5.84$ and $T=3.19$. The fields of the charges at the two ions are
\begin{equation}
E_+=-\frac{q}{r_0^2}\Big(e_0+c\frac{\delta}{r_0}\Big),\quad
E_-=\frac{q}{r_0^2}\Big(e_0-c\frac{\delta}{r_0}\Big),\quad
c=S-\frac{\gamma}{2}=5.18.
\end{equation}
For small $\delta$, the ion that moves outward sees a stronger field and its neighbour a weaker one. Since polarization lowers the energy by $\alpha E^2/2$ per ion to first order in $\alpha$, the more polarizable ion gains by moving outward.

\subsection*{The stiffness}

Per cation--anion pair, the in-plane Coulomb energy contributes $Sq^2\delta^2/(2r_0^3)$ and the substrate field $-\gamma q^2\delta^2/(4r_0^3)$. Together they give $cq^2\delta^2/(2r_0^3)$. The two vertical bonds add $\phi''\delta^2/4$ and the four in-plane bonds $2\phi'\delta^2/r_0$, with derivatives taken at $r_0$.

The bulk fixes both derivatives. Its energy per pair is $-Mq^2/r+6\phi(r)$, and uniform compression induces no dipoles because each ion is an inversion centre. Zero pressure and the bulk modulus $B$ require
\begin{equation}
\phi'=-\frac{Mq^2}{6r_0^2},\qquad 18r_0B=6\phi''-\frac{2Mq^2}{r_0^3}.
\end{equation}
Writing the $\delta^2$ energy as $kq^2\delta^2/(2r_0^3)$, one finds
\begin{equation}
k=c-\frac M2+\frac{3Br_0^4}{2q^2},\qquad
M=12\pi\sum_{m,n=1,3,5,\dots}\operatorname{sech}^2\frac{\pi s}{2}=1.7476,
\end{equation}
where the Madelung constant $M$ comes from Benson's formula.

\subsection*{Closed solution}

Set $y=\delta/r_0$, $\mu_\pm=p_\pm/(qr_0)$ and $a_\pm=\alpha_\pm/r_0^3$. Parallel dipoles side by side repel with energy $pp'/r^3$, so the energy per pair in units of $q^2/r_0$ is, up to a constant,
\begin{equation}
\begin{aligned}
w={}&\frac{k y^2}{2}+\frac{\mu_+^2}{2a_+}+\frac{\mu_-^2}{2a_-}
+\frac T2(\mu_+^2+\mu_-^2)+S\mu_+\mu_-\\
&+\mu_+(e_0+cy)-\mu_-(e_0-cy).
\end{aligned}
\end{equation}
Setting the three derivatives to zero gives linear equations with the solution
\begin{equation}
\frac{\delta}{r_0}=\frac{e_0c\,(a_+-a_-)}{D},
\label{closed}
\end{equation}
\begin{equation}
D=k\big[(1+Ta_+)(1+Ta_-)-S^2a_+a_-\big]-c^2\big[a_++a_--2(S-T)a_+a_-\big].
\end{equation}
Here $D$ is $a_+a_-$ times the determinant of the second-derivative matrix of $w$, so $D>0$ at a stable minimum. As $e_0$ and $c$ are positive, $\delta$ has the sign of $\alpha_+-\alpha_-$. Exchanging the polarizabilities leaves $D$ unchanged and reverses $\delta$.

For small polarizabilities $D\to k$, and for $k>0$ the general first-order statement follows:
\begin{equation}
\delta\simeq\frac{e_0c}{k}\,\frac{\alpha_+-\alpha_-}{r_0^2}.
\label{linear}
\end{equation}

\subsection*{Numbers for a BaO model}

The compiled values are a lattice constant of 5.54 \AA\ and a bulk modulus of 74.06 GPa (both at 300 K, listed by Santana 2016), and a high-frequency dielectric constant $\varepsilon_\infty=3.61$ (listed by Pishtshev 2010). Thus $r_0=2.77$ \AA. With an assumed charge number $Z=2$, the stiffness is $k=5.01$.

For point dipoles on the cubic sites, the Clausius--Mossotti relation with volume $2r_0^3$ per pair gives
\begin{equation}
a_++a_-=\frac{3}{2\pi}\,\frac{\varepsilon_\infty-1}{\varepsilon_\infty+2}=0.222,
\end{equation}
or $\alpha_++\alpha_-=4.72$ \AA$^3$. This relation does not divide the sum between the ions. I assume a cation share of 0.6, which makes the cation the more polarizable ion. The second row of the table exchanges the two polarizabilities. The third keeps the first division but multiplies both polarizabilities by an assumed factor of 0.01.

\begin{center}
\begin{tabular}{lccc}
Case & $\delta$ from \eqref{closed} (pm) & $\delta$ from \eqref{linear} (pm) & Ratio\\
\hline
Cation more polarizable & $6.53$ & $3.75$ & 1.744\\
Anion more polarizable & $-6.53$ & $-3.75$ & 1.744\\
Both scaled down & $0.0376$ & $0.0375$ & 1.005
\end{tabular}
\end{center}

The linear law gives the same sign as the closed solution in each row. At the full polarizabilities it underestimates the size of the rumpling, because $D<k$ there: the subtracted term with $c^2$ outweighs the increase in the term multiplied by $k$. In the scaled-down case the ratio is close to 1, as the limit $D\to k$ requires.

The direction in the first row follows from the assumed cation share. Within the model, the direction for BaO depends on which of the two ions is more polarizable.